**Mixing of d-orbital pairs in a trigonal prism and antiprism**

The program tests that the pairs $(x^2-y^2,xy)$ and $(xz,yz)$ are uncoupled in $D_{3h}$ and coupled in $D_{3d}$ by $V=\frac32(3e_s-4e_p)\sin^3\theta\cos\theta$. Here $\theta$ is the ligand polar angle, and $e_s$ and $e_p$ are the sigma and pi energies of one ligand. It builds the symmetry groups from matrices and asserts that they allow zero couplings in $D_{3h}$ and one each in $D_{3d}$ and $C_{3v}$. It compares the closed formulas for the levels, the coupling and its dependence on twist with explicit ligand sums, and the point-charge coupling with direct angular quadrature. A metal-d, ligand-p band model is asserted to keep the pairs uncoupled at every sampled wavevector in the 1H form, but not in the 1T form. For rough MoS2-like parameters, the output shows a coupling of 0 in the prism and 1.406 eV in the antiprism. It also sizes spin-orbit coupling, vibrational twist, a gate field, covalency and band width.

## Program and output

```python
"""
Result under test: with z along the threefold axis, the d pairs
A = (x2-y2, xy) and B = (xz, yz) have no mutual matrix element in a
trigonal prism (D3h), but are coupled in a trigonal antiprism (D3d) by
    V = (3/2) (3 e_s - 4 e_p) sin(theta)^3 cos(theta).
theta: polar angle of the upper ligands; alpha: twist of lower triangle
(0 = prism, 60 degrees = antiprism); e_s, e_p: sigma and pi
angular-overlap energies of one ligand. Energies in eV, lengths in nm.
Orbital order everywhere: z2, x2-y2, xy, xz, yz.
"""
import numpy as np
from scipy import constants as const

# Each d orbital is a quadratic form n.M.n on the unit sphere.
q = np.sqrt(3) / 2
FORMS = np.array([
    [[-.5, 0, 0], [0, -.5, 0], [0, 0, 1]],
    [[q, 0, 0], [0, -q, 0], [0, 0, 0]],
    [[0, q, 0], [q, 0, 0], [0, 0, 0]],
    [[0, 0, q], [0, 0, 0], [q, 0, 0]],
    [[0, 0, 0], [0, 0, q], [0, q, 0]]])
A, B = slice(1, 3), slice(3, 5)


def d_representation(rot):
    moved = np.array([rot @ m @ rot.T for m in FORMS])
    return np.einsum('iab,jba->ij', FORMS, moved) / 1.5


def make_group(generators):
    group = [np.eye(3)]
    for g in group:                      # the list grows until closed
        for h in generators:
            new = h @ g
            if not any(np.allclose(new, old) for old in group):
                group.append(new)
    return group


def ligand_angles(theta, alpha):
    third = 2 * np.pi / 3
    return ([(theta, j * third) for j in range(3)]
            + [(np.pi - theta, alpha + j * third) for j in range(3)])


def bond_frame(theta, phi):
    st, ct, sp, cp = np.sin(theta), np.cos(theta), np.sin(phi), np.cos(phi)
    n = np.array([st * cp, st * sp, ct])
    t = np.array([ct * cp, ct * sp, -st])
    p = np.array([-sp, cp, 0.0])
    sigma = np.einsum('a,iab,b->i', n, FORMS, n)
    pi_t = 2 / np.sqrt(3) * np.einsum('a,iab,b->i', t, FORMS, n)
    pi_p = 2 / np.sqrt(3) * np.einsum('a,iab,b->i', p, FORMS, n)
    return n, t, p, sigma, pi_t, pi_p


def ligand_field(theta, alpha, e_s, e_p, scale=(1, 1)):
    h = np.zeros((5, 5))
    for j, angles in enumerate(ligand_angles(theta, alpha)):
        _, _, _, s, u, v = bond_frame(*angles)
        h += scale[j // 3] * (e_s * np.outer(s, s)
                             + e_p * (np.outer(u, u) + np.outer(v, v)))
    return h


def coupling(h):
    return np.linalg.norm(h[A, B], 2)


def minor_weight(v, gap):
    return 0.5 * (1 - gap / np.sqrt(gap**2 + 4 * v**2))


# ---- Input: rough MoS2-like geometry and round model energies ----
a_lat, half_thick = 0.316, 0.157
e_s, e_p = 1.5, 0.3
delta_pd, zeta = 3.0, 0.08
temperature, phonon = 300.0, 0.035
field_MV_cm = 5.0
lateral = a_lat / np.sqrt(3)
bond = np.hypot(lateral, half_thick)
theta = np.arctan2(lateral, half_thick)
theta_oct = np.arccos(1 / np.sqrt(3))
sixty = np.pi / 3
big_d = 3 * e_s - 4 * e_p

# ---- Symmetry groups, built from matrices ----
c, s = np.cos(2 * np.pi / 3), np.sin(2 * np.pi / 3)
c3 = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
mirror_v = np.diag([1., -1., 1.])
mirror_h = np.diag([1., 1., -1.])
inversion = -np.eye(3)
groups = {'C3v': make_group([c3, mirror_v]),
          'D3h': make_group([c3, mirror_v, mirror_h]),
          'D3d': make_group([c3, mirror_v, inversion])}
assert [len(groups[x]) for x in ('C3v', 'D3h', 'D3d')] == [6, 12, 12]
for name, alpha in (('D3h', 0), ('D3d', sixty)):
    points = np.array([bond_frame(*x)[0]
                       for x in ligand_angles(theta, alpha)])
    for g in groups[name]:
        dist = np.linalg.norm((points @ g.T)[:, None] - points, axis=2)
        assert np.all(dist.min(axis=1) < 1e-10)


def pair_characters(g):
    rep = d_representation(g)
    return np.trace(rep[A, A]), np.trace(rep[B, B])


counts = {}
rng = np.random.default_rng(4)
random_h = rng.normal(size=(5, 5))
random_h += random_h.T
for name, group in groups.items():
    chars = np.array([pair_characters(g) for g in group])
    counts[name] = np.mean(chars[:, 0] * chars[:, 1])
    reps = [d_representation(g) for g in group]
    averaged = sum(r @ random_h @ r.T for r in reps) / len(reps)
    block = averaged[A, B]
    if name == 'D3h':
        assert np.allclose(block, 0, atol=1e-12)
    else:
        assert abs(block[0, 0]) > 1e-3
        assert np.allclose(block, block[0, 0] * np.diag([1, -1]))
assert np.allclose([counts[x] for x in ('C3v', 'D3h', 'D3d')], [1, 0, 1])

# The harmonic that couples the pairs, and its two parities.
direction = np.array([0.3, 0.5, 0.7])


def harmonic(r):
    return r[2] * (r[0]**3 - 3 * r[0] * r[1]**2)


assert np.isclose(harmonic(mirror_h @ direction), -harmonic(direction))
assert np.isclose(harmonic(inversion @ direction), harmonic(direction))

# ---- Point charges: direct angular quadrature, R = 1 ----
x, wx = np.polynomial.legendre.leggauss(28)
phis = np.arange(56) * 2 * np.pi / 56
ct, ph = np.meshgrid(x, phis, indexing='ij')
st = np.sqrt(1 - ct**2)
sphere = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1)
weights = wx[:, None] * np.ones(56) * 2 * np.pi / 56
orbitals = np.sqrt(5 / (4 * np.pi)) * np.einsum(
    'xya,iab,xyb->ixy', sphere, FORMS, sphere)
radius = 0.3
point_charge = []
for alpha in (0, sixty):
    potential = sum(1 / np.linalg.norm(
        radius * sphere - bond_frame(*ang)[0], axis=-1)
        for ang in ligand_angles(theta, alpha))
    point_charge.append(np.einsum('ixy,jxy,xy->ij', orbitals, orbitals,
                                  weights * potential))
pc_formula = 2.5 * np.sin(theta)**3 * np.cos(theta) * radius**4
assert coupling(point_charge[0]) < 1e-10
assert np.isclose(point_charge[1][1, 3], pc_formula, rtol=1e-7)

# ---- Closed ligand-field formulas against explicit ligand sums ----


def formulas(th, es, ep):
    si, co = np.sin(th), np.cos(th)
    ez = 1.5 * (3*co**2 - 1)**2 * es + 4.5 * np.sin(2*th)**2 * ep
    ein = 2.25 * si**4 * es + 3 * si**2 * (1 + co**2) * ep
    eout = (2.25 * np.sin(2*th)**2 * es
            + 3 * (np.cos(2*th)**2 + co**2) * ep)
    return ez, ein, eout, 1.5 * (3*es - 4*ep) * si**3 * co


for th in (0.5, theta, theta_oct, 1.2):
    for es, ep in ((e_s, e_p), (0.7, -0.2)):
        ez, ein, eout, v = formulas(th, es, ep)
        for alpha in (0, 0.2, 0.7, sixty):
            h = ligand_field(th, alpha, es, ep)
            assert np.allclose(np.diag(h), [ez, ein, ein, eout, eout])
            assert np.allclose(h[0, 1:], 0, atol=1e-12)
            singular = np.linalg.svd(h[A, B], compute_uv=False)
            assert np.allclose(singular, abs(v * np.sin(1.5 * alpha)),
                               atol=1e-12)
        assert np.isclose(h[1, 3], v) and np.isclose(h[2, 4], -v)

# ---- Worked example: levels and mixing ----
ez, ein, eout, v_oct = formulas(theta, e_s, e_p)
gap = eout - ein
prism = ligand_field(theta, 0, e_s, e_p)
antiprism = ligand_field(theta, sixty, e_s, e_p)
levels, vectors = np.linalg.eigh(antiprism[1:, 1:])
assert np.isclose(levels[0], levels[1])
assert np.isclose(levels[2], levels[3])
out_weight = np.sum(vectors[2:, :2]**2) / 2
chi = 0.5 * np.arctan2(2 * v_oct, gap)
assert np.isclose(out_weight, np.sin(chi)**2)
regular = ligand_field(theta_oct, sixty, e_s, e_p)
reg_levels, reg_vectors = np.linalg.eigh(regular[1:, 1:])
reg_out_weight = np.sum(reg_vectors[2:, :2]**2) / 2
assert np.isclose(reg_levels[-1] - reg_levels[0], big_d)
assert np.isclose(reg_out_weight, 1 / 3)
chi_oct = np.arcsin(np.sqrt(reg_out_weight))
cubic_mix = np.sum((reg_vectors[:, 2:].T @ vectors[:, :2])**2) / 2
assert np.isclose(cubic_mix, np.sin(chi - chi_oct)**2)

# ---- Spin-orbit coupling in the prism ----
generators = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    generators[i, j, k], generators[i, k, j] = -1, 1
ang_mom = np.array([1j * np.einsum(
    'iab,jba->ij', FORMS, np.array([g @ m - m @ g for m in FORMS])) / 1.5
    for g in generators])
assert np.allclose(sum(l @ l for l in ang_mom), 6 * np.eye(5))
assert np.allclose(ang_mom[0] @ ang_mom[1] - ang_mom[1] @ ang_mom[0],
                   1j * ang_mom[2])
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])
h_spin = np.kron(prism, np.eye(2)) + zeta * sum(
    np.kron(l, sp) for l, sp in zip(ang_mom, spin))
_, spin_vec = np.linalg.eigh(h_spin)
prob = np.abs(spin_vec)**2
in_prob, out_prob = prob[2:6].sum(axis=0), prob[6:10].sum(axis=0)
soc_weight = out_prob[in_prob > 0.5].max()
assert np.isclose(soc_weight, minor_weight(zeta, gap + 1.5 * zeta))

# ---- Vibrational twist: independent sulfur motion at one frequency ----
kt = const.k * temperature / const.e
mass = 32.06 * const.atomic_mass
variance = (const.hbar**2 / (2 * mass * phonon * const.e)
            / np.tanh(phonon / (2 * kt)))
rms_nm = np.sqrt(variance) * 1e9
twist_rms = np.sqrt(2 / 3) * rms_nm / lateral
v_twist = coupling(ligand_field(theta, twist_rms, e_s, e_p))

# ---- Unscreened gate field shifts upper and lower ligand levels ----
shift = field_MV_cm * 0.1 * half_thick       # 1 MV/cm = 0.1 V/nm
scales = (delta_pd / (delta_pd - shift), delta_pd / (delta_pd + shift))
v_field = coupling(ligand_field(theta, 0, e_s, e_p, scales))
ratio = shift / delta_pd
assert np.isclose(v_field, v_oct * ratio / (1 - ratio**2))

# ---- Explicit ligand p orbitals: cluster and Bloch bands ----
pds, pdp = -np.sqrt(e_s * delta_pd), np.sqrt(e_p * delta_pd)


def hopping(angles):
    n, t, p, f, u, v = bond_frame(*angles)
    return pds * np.outer(n, f) + pdp * (np.outer(t, u) + np.outer(p, v))


def pd_hamiltonian(t_matrix):
    size = len(t_matrix)
    h = np.zeros((size + 5, size + 5), complex)
    h[:size, :size] = -delta_pd * np.eye(size)
    h[:size, size:] = t_matrix
    h[size:, :size] = t_matrix.conj().T
    return h


cluster = np.vstack([hopping(x) for x in ligand_angles(theta, 0)])
cluster_levels = np.linalg.eigvalsh(pd_hamiltonian(cluster))[-5:]
site = np.linalg.eigvalsh(prism)
assert np.allclose(cluster_levels, -delta_pd / 2
                   + np.sqrt(delta_pd**2 / 4 + delta_pd * site))
cov_gap = cluster_levels[-1] - cluster_levels[-3]
cov_soc = minor_weight(zeta, cov_gap + 1.5 * zeta)

lattice = a_lat * np.array([[1.0, 0], [0.5, np.sqrt(3) / 2]])
# Ligand separations fix the lattice orientation: rotate by 30 degrees.
r30 = np.array([[q, -0.5], [0.5, q]])
lattice = lattice @ r30.T
recip = 2 * np.pi * np.linalg.inv(lattice).T
n_k = 18
band_coupling, band_width = [], []
for alpha, local in ((0, prism), (sixty, antiprism)):
    angles = ligand_angles(theta, alpha)
    hops = [hopping(x) for x in angles]
    places = [bond * bond_frame(*x)[0][:2] for x in angles]
    average, couplings, bands = np.zeros((5, 5), complex), [], []
    for i in range(n_k):
        for j in range(n_k):
            k = (i * recip[0] + j * recip[1]) / n_k
            terms = [np.exp(1j * k @ r) * t for r, t in zip(places, hops)]
            t_k = np.vstack([sum(terms[:3]), sum(terms[3:])])
            effective = t_k.conj().T @ t_k / delta_pd
            average += effective / n_k**2
            couplings.append(coupling(effective))
            bands.append(np.linalg.eigvalsh(pd_hamiltonian(t_k))[-5:])
    assert np.allclose(average, local, atol=1e-10)
    band_coupling.append(max(couplings))
    band_width.append(np.ptp(np.array(bands), axis=0).max())
assert band_coupling[0] < 1e-10 and band_coupling[1] > 0.1


def show(label, value, unit='', digits=4):
    value = 0.0 if abs(value) < 1e-12 else value
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('Characters: in-plane pair, out-of-plane pair')
for label, g in (('C3', c3), ('vertical mirror', mirror_v),
                 ('sigma_h', mirror_h), ('inversion', inversion)):
    ca, cb = np.rint(pair_characters(g)).astype(int)
    print(f'  {label}: {ca:d}, {cb:d}')
for name in ('C3v', 'D3h', 'D3d'):
    print(f'Independent couplings in {name}: {round(counts[name])}')
show('Lattice constant (rough)', a_lat, 'nm', 3)
show('Half S-S thickness (rough)', half_thick, 'nm', 3)
show('Metal-ligand distance', bond, 'nm')
show('Polar angle theta', np.degrees(theta), 'deg', 2)
show('Regular-octahedron angle', np.degrees(theta_oct), 'deg', 2)
show('e_s', e_s, 'eV', 2)
show('e_p', e_p, 'eV', 2)
show('D = 3e_s-4e_p', big_d, 'eV', 2)
show('Prism z2 level', ez, 'eV', 3)
show('Prism in-plane pair', ein, 'eV', 3)
show('Prism out-of-plane pair', eout, 'eV', 3)
show('Gap between prism pairs', gap, 'eV', 3)
show('Prism pair coupling', coupling(prism), 'eV', 3)
show('Antiprism pair coupling V', antiprism[1, 3], 'eV', 3)
show('Antiprism lower pair', levels[0], 'eV', 3)
show('Antiprism z2 level', antiprism[0, 0], 'eV', 3)
show('Antiprism upper pair', levels[2], 'eV', 3)
show('Mixing angle chi', np.degrees(chi), 'deg', 2)
show('Out-of-plane weight, lower pair', 100 * out_weight, '%', 2)
show('Same, regular octahedron', 100 * reg_out_weight, '%', 2)
show('Cubic eg admixture, lower pair', 100 * cubic_mix, '%', 2)
for degree in (10, 30):
    value = coupling(ligand_field(theta, np.radians(degree), e_s, e_p))
    show(f'Coupling at {degree} deg twist', value, 'eV', 3)
show('Point-charge V at r/R=0.3, times R', point_charge[1][1, 3], '', 6)
show('Spin-orbit constant (rough)', zeta, 'eV', 3)
show('Prism spin-orbit admixture, maximum', 100 * soc_weight, '%', 3)
show('Temperature', temperature, 'K', 0)
show('Phonon energy (rough)', phonon, 'eV', 3)
show('Rms sulfur displacement along one axis', rms_nm, 'nm', 5)
show('Rms twist', np.degrees(twist_rms), 'deg', 2)
show('Coupling at rms twist', v_twist, 'eV')
show('Admixture at rms twist', 100 * minor_weight(v_twist, gap), '%', 3)
show('Gate field, unscreened', field_MV_cm, 'MV/cm', 1)
show('Coupling from gate field', v_field, 'eV')
show('Gate-field admixture', 100 * minor_weight(v_field, gap), '%', 4)
show('d-p energy separation (rough)', delta_pd, 'eV', 2)
show('Prism pair gap with explicit ligand p', cov_gap, 'eV', 3)
show('Spin-orbit admixture, that gap, zeta not reduced', 100 * cov_soc, '%', 3)
show('Largest 1H even-odd coupling over k', band_coupling[0], 'eV', 3)
show('Largest 1T pair coupling over k', band_coupling[1], 'eV', 3)
show('Widest 1H d-like band, energy-sorted', band_width[0], 'eV', 3)
show('Widest 1T d-like band, p-d model', band_width[1], 'eV', 3)
print('PASS')
```

It prints:

```
Characters: in-plane pair, out-of-plane pair
  C3: -1, -1
  vertical mirror: 0, 0
  sigma_h: 2, -2
  inversion: 2, 2
Independent couplings in C3v: 1
Independent couplings in D3h: 0
Independent couplings in D3d: 1
Lattice constant (rough): 0.316 nm
Half S-S thickness (rough): 0.157 nm
Metal-ligand distance: 0.2407 nm
Polar angle theta: 49.29 deg
Regular-octahedron angle: 54.74 deg
e_s: 1.50 eV
e_p: 0.30 eV
D = 3e_s-4e_p: 3.30 eV
Prism z2 level: 1.492 eV
Prism in-plane pair: 1.851 eV
Prism out-of-plane pair: 3.703 eV
Gap between prism pairs: 1.852 eV
Prism pair coupling: 0.000 eV
Antiprism pair coupling V: 1.406 eV
Antiprism lower pair: 1.093 eV
Antiprism z2 level: 1.492 eV
Antiprism upper pair: 4.461 eV
Mixing angle chi: 28.32 deg
Out-of-plane weight, lower pair: 22.50 %
Same, regular octahedron: 33.33 %
Cubic eg admixture, lower pair: 1.46 %
Coupling at 10 deg twist: 0.364 eV
Coupling at 30 deg twist: 0.994 eV
Point-charge V at r/R=0.3, times R: 0.005752
Spin-orbit constant (rough): 0.080 eV
Prism spin-orbit admixture, maximum: 0.164 %
Temperature: 300 K
Phonon energy (rough): 0.035 eV
Rms sulfur displacement along one axis: 0.00562 nm
Rms twist: 1.44 deg
Coupling at rms twist: 0.0530 eV
Admixture at rms twist: 0.082 %
Gate field, unscreened: 5.0 MV/cm
Coupling from gate field: 0.0368 eV
Gate-field admixture: 0.0395 %
d-p energy separation (rough): 3.00 eV
Prism pair gap with explicit ligand p: 0.862 eV
Spin-orbit admixture, that gap, zeta not reduced: 0.651 %
Largest 1H even-odd coupling over k: 0.000 eV
Largest 1T pair coupling over k: 2.079 eV
Widest 1H d-like band, energy-sorted: 1.698 eV
Widest 1T d-like band, p-d model: 1.336 eV
PASS
```
